**Two-length extraction of gate capacitance**

For gates of width $W$ and length $L$, the model $C=cWL+C_p$ separates the intrinsic capacitance per area $c$ from the length-independent part $C_p$. Readings of 230 and 130 fF at lengths of 1.0 and 0.5 µm, with a width of 10 µm, give $c=2$ µF/cm² and $C_p=30$ fF. The program asserts that the extraction formulas agree with a numerical linear solve and that the error formulas agree with random trials. It compares the fringe formula with a boundary-integral solution, and the channel formulas with a resistor–capacitor ladder. It also compares the subband capacitance with a numerical derivative of the Fermi integral. For the chosen inputs, the output shows density shifts of about 0.15 % from end fringe, 0.12 % from side fringe and 0.001 % from channel resistance with leakage. A 10 nm error in the length difference matters more, shifting $c$ by 2 %.

## Check in Python

```python
# Result under test: two gates of equal width W and lengths L1, L2 obey
#   C(L) = c*W*L + Cp,
# so readings 230 fF and 130 fF give c = 2 uF/cm^2 and Cp = 30 fF.
# c: intrinsic capacitance per area; Cp: length-independent part.
# Internal calculations use SI units unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

um, nm, fF = 1e-6, 1e-9, 1e-15
uF_cm2 = 1e-2                    # F/m^2 in one uF/cm^2
eps0, q_e = const.epsilon_0, const.e
bohr = const.physical_constants["Bohr radius"][0]


def extract(len1, len2, cap1, cap2, width):
    density = (cap1 - cap2) / (width * (len1 - len2))
    parasitic = (len1 * cap2 - len2 * cap1) / (len1 - len2)
    return density, parasitic


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


# ---------- extraction ----------
W, L1, L2 = 10 * um, 1.0 * um, 0.5 * um
C1, C2 = 230 * fF, 130 * fF
c, Cp = extract(L1, L2, C1, C2, W)
# Independent road: numerical solution of the two reading equations,
# with area in um^2 and capacitance in fF.
solution = np.linalg.solve([[10.0, 1.0], [5.0, 1.0]], [230.0, 130.0])
assert np.isclose(c, solution[0] * fF / um**2, rtol=1e-10)
assert np.isclose(Cp, solution[1] * fF, rtol=1e-10)
assert np.isclose(c / uF_cm2, 2.0, rtol=1e-10)
assert np.isclose(Cp / fF, 30.0, rtol=1e-10)
naive1, naive2 = C1 / (W * L1), C2 / (W * L2)
third_gate = c * W * 0.25 * um + Cp

# ---------- random reading errors ----------
sigma = 1 * fF
sigma_c = np.sqrt(2) * sigma / (W * (L1 - L2))
sigma_p = sigma * np.hypot(L1, L2) / (L1 - L2)
rng = np.random.default_rng(12)
noise = rng.normal(0, sigma, (2, 200000))
trial_c, trial_p = extract(L1, L2, C1 + noise[0], C2 + noise[1], W)
# Sampling error of each standard deviation is about 0.16 percent.
assert np.isclose(trial_c.std(), sigma_c, rtol=0.01)
assert np.isclose(trial_p.std(), sigma_p, rtol=0.01)

# ---------- length errors ----------
offset = 20 * nm
true_parasitic = Cp + c * W * offset
short_readings = [c * W * (x - offset) + true_parasitic for x in (L1, L2)]
c_off, p_off = extract(L1, L2, *short_readings, W)
assert np.isclose(c_off, c, rtol=1e-10)
assert np.isclose(p_off, true_parasitic - c * W * offset, rtol=1e-10)
length_difference_error = 10 * nm
c_long, _ = extract(L1 + length_difference_error, L2, C1, C2, W)
length_shift = c_long / c - 1

# ---------- equivalent thickness ----------
kappa_ox = 3.9
c_atomic = c * bohr / (4 * np.pi * eps0)
t_atomic = kappa_ox / (4 * np.pi * c_atomic)
t_eq = t_atomic * bohr
assert np.isclose(t_eq, kappa_ox * eps0 / c, rtol=1e-8)


# ---------- fringe from the electrostatic integral equation ----------
def strip_capacitance(length_ratio, panels_per_half=350):
    """C/(epsilon*width) of a thin strip at unit height over a plane."""
    half = np.r_[0, np.geomspace(1e-6, length_ratio / 2, panels_per_half)]
    edges = np.r_[half, length_ratio - half[-2::-1]]
    centres = (edges[1:] + edges[:-1]) / 2
    distance = centres[:, None] - edges[None, :]
    image = 2.0
    primitive = (0.5 * distance * np.log1p((image / distance)**2)
                 + image * np.arctan(distance / image))
    matrix = primitive[:, :-1] - primitive[:, 1:]
    charge = np.linalg.solve(matrix, np.full(len(centres), 2 * np.pi))
    return charge @ np.diff(edges)


def fringe_formula(length_ratio):
    return 2 / np.pi * (1 + np.log(np.pi * length_ratio))


ratios = np.array([L1, L2, W]) / t_eq
strip = np.array([strip_capacitance(x) for x in ratios])
fringe = strip - ratios
# The formula is asymptotic and the charge is constant on each panel.
assert np.allclose(fringe, fringe_formula(ratios), rtol=0.02)
fringe_growth = fringe[0] - fringe[1]
assert np.isclose(fringe_growth, 2 / np.pi * np.log(2), rtol=0.05)
eps_ox = kappa_ox * eps0
c_strip, _ = extract(L1, L2, eps_ox * W * strip[0],
                     eps_ox * W * strip[1], W)
fringe_shift = c_strip / c - 1
assert 0 < fringe_shift < 0.005
side_shift = fringe[2] / ratios[2]

# ---------- channel resistance and leakage ----------
frequency, overdrive, mobility = 1e6, 0.7, 200e-4
leak_slope = 1e4                 # S/m^2, equal to 1 A/cm^2 per volt
omega = 2 * np.pi * frequency
channel_charge = c * overdrive
sheet_resistance = 1 / (mobility * channel_charge)
area_admittance = leak_slope + 1j * omega * c


def ladder_capacitance(length, cells=300):
    """Gate capacitance of a resistive channel grounded at both ends."""
    dx = length / cells
    link = W / (sheet_resistance * dx)
    shunt = area_admittance * W * dx
    diagonal = np.full(cells, 2 * link + shunt, dtype=complex)
    diagonal[[0, -1]] += link     # half-length links to the contacts
    matrix = np.diag(diagonal)
    matrix -= np.diag(np.full(cells - 1, link), 1)
    matrix -= np.diag(np.full(cells - 1, link), -1)
    potential = np.linalg.solve(matrix, np.full(cells, shunt))
    return np.sum(shunt * (1 - potential)).imag / omega


def line_capacitance(length):
    u = np.sqrt(sheet_resistance * area_admittance) * length / 2
    return (area_admittance * W * length * np.tanh(u) / u).imag / omega


ladder = [ladder_capacitance(x) for x in (L1, L2)]
loss = 1 - ladder[0] / (c * W * L1)
loss_formula = sheet_resistance * leak_slope * L1**2 / 6
assert np.isclose(loss, loss_formula, rtol=0.01)
# A length of 50 um makes the distributed effect large.
assert np.isclose(ladder_capacitance(50 * um),
                  line_capacitance(50 * um), rtol=1e-3)
assert line_capacitance(50 * um) < 0.99 * c * W * 50 * um
c_channel, _ = extract(L1, L2, ladder[0] + Cp, ladder[1] + Cp, W)
channel_shift = c_channel / c - 1
dissipation = leak_slope / (omega * c)

# ---------- degeneracy of the silicon channel ----------
temperature, mass = 300.0, 0.19 * const.m_e
thermal = const.k * temperature
dos = 2 * mass / (np.pi * const.hbar**2)
electron_density = channel_charge / q_e
filling = electron_density / (dos * thermal)
c_subband = q_e**2 * dos * (1 - np.exp(-filling))
eta = np.log(np.expm1(filling))


def fermi_integral(level):
    return quad(lambda x: 1 / (1 + np.exp(x - level)), 0, 60,
                epsabs=1e-11, epsrel=1e-11)[0]


step = 1e-3
slope = (fermi_integral(eta + step) - fermi_integral(eta - step)) / (2 * step)
assert np.isclose(fermi_integral(eta), filling, rtol=1e-7)
assert np.isclose(q_e**2 * dos * slope, c_subband, rtol=1e-5)
subband_share = c / c_subband
subband_thickness = eps_ox / c_subband

# ---------- layer fields ----------
kappa_hk, t_inter, t_silicon = 20.0, 0.5 * nm, 0.4 * nm
t_hk = (t_eq - t_inter - t_silicon) * kappa_hk / kappa_ox
field_ox = channel_charge / eps_ox
field_hk = channel_charge / (kappa_hk * eps0)
voltage_sum = field_ox * (t_inter + t_silicon) + field_hk * t_hk
assert np.isclose(voltage_sum, overdrive, rtol=1e-10)
break_ox, break_hk = 10e8, 4e8   # rough breakdown fields in V/m
assert field_ox < break_ox and field_hk < break_hk

# ---------- printed results ----------
show("Gate width", W / um, "um")
show("Long gate length", L1 / um, "um")
show("Short gate length", L2 / um, "um")
show("Long gate reading", C1 / fF, "fF")
show("Short gate reading", C2 / fF, "fF")
show("Reading difference", (C1 - C2) / fF, "fF")
show("Area difference", W * (L1 - L2) / um**2, "um^2")
show("Intrinsic density", c * um**2 / fF, "fF/um^2")
show("Intrinsic density, main result", c / uF_cm2, "uF/cm^2")
show("Intrinsic part of long gate", c * W * L1 / fF, "fF")
show("Intrinsic part of short gate", c * W * L2 / fF, "fF")
show("Length-independent part, main result", Cp / fF, "fF")
show("Predicted reading at 0.25 um", third_gate / fF, "fF")
show("One-gate estimate, long", naive1 / uF_cm2, "uF/cm^2")
show("One-gate estimate, short", naive2 / uF_cm2, "uF/cm^2")
show("Reading standard error, chosen", sigma / fF, "fF")
show("Standard error of density", sigma_c / uF_cm2, "uF/cm^2")
show("Standard error of parasitic", sigma_p / fF, "fF")
show("Common length offset, chosen", offset / nm, "nm")
show("Parasitic corrected for offset", true_parasitic / fF, "fF")
show("Length-difference error, chosen", length_difference_error / nm, "nm")
show("Density shift from that error", 100 * length_shift, "%")
show("Density in atomic units", c_atomic, "a.u.")
show("Equivalent thickness in atomic units", t_atomic, "bohr")
show("Equivalent SiO2 thickness", t_eq / nm, "nm")
show("Open-edge fringe, long gate", eps_ox * W * fringe[0] / fF, "fF")
show("Open-edge fringe, short gate", eps_ox * W * fringe[1] / fF, "fF")
show("Density shift from end fringe", 100 * fringe_shift, "%")
show("Density shift from side fringe", 100 * side_shift, "%")
show("Frequency, chosen", frequency / 1e6, "MHz")
show("Gate overdrive, chosen", overdrive, "V")
show("Mobility, rough input", mobility * 1e4, "cm^2/Vs")
show("Leakage slope, rough input", leak_slope / 1e4, "A/cm^2 per V")
show("Channel charge", channel_charge * 100, "uC/cm^2")
show("Channel sheet resistance", sheet_resistance, "ohm/square")
show("Leakage-to-capacitive current ratio", dissipation, "(no unit)")
show("Long-gate capacitance loss", 100 * loss, "%")
show("Density shift from channel and leakage", 100 * channel_shift, "%")
show("Temperature, chosen", temperature, "K")
show("In-plane mass, rough input", mass / const.m_e, "electron masses")
show("Subband capacitance", c_subband / uF_cm2, "uF/cm^2")
show("Subband share of series response", 100 * subband_share, "%")
show("Subband equivalent SiO2 thickness", subband_thickness / nm, "nm")
show("SiO2 interlayer, rough input", t_inter / nm, "nm")
show("Silicon equivalent layer, rough input", t_silicon / nm, "nm")
show("HfO2 relative permittivity, rough input", kappa_hk, "(no unit)")
show("Inferred HfO2 thickness", t_hk / nm, "nm")
show("SiO2 field", field_ox / 1e8, "MV/cm")
show("HfO2 field", field_hk / 1e8, "MV/cm")
show("SiO2 breakdown field, rough input", break_ox / 1e8, "MV/cm")
show("HfO2 breakdown field, rough input", break_hk / 1e8, "MV/cm")
print("finished without a failed check")
```

Running it gives:

```
Gate width: 10 um
Long gate length: 1 um
Short gate length: 0.5 um
Long gate reading: 230 fF
Short gate reading: 130 fF
Reading difference: 100 fF
Area difference: 5 um^2
Intrinsic density: 20 fF/um^2
Intrinsic density, main result: 2 uF/cm^2
Intrinsic part of long gate: 200 fF
Intrinsic part of short gate: 100 fF
Length-independent part, main result: 30 fF
Predicted reading at 0.25 um: 80 fF
One-gate estimate, long: 2.3 uF/cm^2
One-gate estimate, short: 2.6 uF/cm^2
Reading standard error, chosen: 1 fF
Standard error of density: 0.02828 uF/cm^2
Standard error of parasitic: 2.236 fF
Common length offset, chosen: 20 nm
Parasitic corrected for offset: 34 fF
Length-difference error, chosen: 10 nm
Density shift from that error: -1.961 %
Density in atomic units: 0.009512 a.u.
Equivalent thickness in atomic units: 32.63 bohr
Equivalent SiO2 thickness: 1.727 nm
Open-edge fringe, long gate: 1.872 fF
Open-edge fringe, short gate: 1.721 fF
Density shift from end fringe: 0.1508 %
Density shift from side fringe: 0.1188 %
Frequency, chosen: 1 MHz
Gate overdrive, chosen: 0.7 V
Mobility, rough input: 200 cm^2/Vs
Leakage slope, rough input: 1 A/cm^2 per V
Channel charge: 1.4 uC/cm^2
Channel sheet resistance: 3571 ohm/square
Leakage-to-capacitive current ratio: 0.07958 (no unit)
Long-gate capacitance loss: 0.0005954 %
Density shift from channel and leakage: -0.001042 %
Temperature, chosen: 300 K
In-plane mass, rough input: 0.19 electron masses
Subband capacitance: 22.41 uF/cm^2
Subband share of series response: 8.925 %
Subband equivalent SiO2 thickness: 0.1541 nm
SiO2 interlayer, rough input: 0.5 nm
Silicon equivalent layer, rough input: 0.4 nm
HfO2 relative permittivity, rough input: 20 (no unit)
Inferred HfO2 thickness: 4.239 nm
SiO2 field: 4.054 MV/cm
HfO2 field: 0.7906 MV/cm
SiO2 breakdown field, rough input: 10 MV/cm
HfO2 breakdown field, rough input: 4 MV/cm
finished without a failed check
```
